# Factorised Trap Occupations Under Exclusion: Current 0.382 Instead of 0.4: verification in Python

```python
"""
Two traps in series, each holding at most one electron.
Result under test: with injection rate a, forward hop rate h, extraction rate b,
    1/J = 1/h + 1/a + 1/b - 1/(a+b)          (exact steady current J)
whereas factorised occupations give the smaller root of
    J^2/(a b) - J (1/a + 1/b + 1/h) + 1 = 0.
The two agree only if h = a+b; for a = h = b = 1 they are 0.4 and 0.382.
n1, n2: occupations (0 or 1); C: covariance of n1 and n2; r: reverse hop rate.
States are numbered n1 + 2*n2, so 0 = both empty, 1 = only trap 1 full,
2 = only trap 2 full, 3 = both full.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def solve_master(a, h, b, r=0.0, back_in=0.0, back_out=0.0,
                 a_full=None, b_full=None, skip=0.0):
    """Steady probabilities and anode current from the list of allowed events.
    a_full: injection rate when trap 2 is full; b_full: extraction rate when
    trap 1 is full; back_in, back_out: reverse transfers at the electrodes;
    skip: cathode to trap 2 and trap 1 to anode."""
    a_full = a if a_full is None else a_full
    b_full = b if b_full is None else b_full
    events = [(0, 1, a, 0), (2, 3, a_full, 0), (1, 0, back_in, 0),
              (3, 2, back_in, 0), (1, 2, h, 0), (2, 1, r, 0),
              (2, 0, b, 1), (3, 1, b_full, 1), (0, 2, back_out, -1),
              (1, 3, back_out, -1), (0, 2, skip, 0), (1, 3, skip, 0),
              (1, 0, skip, 1), (3, 2, skip, 1)]
    generator = np.zeros((4, 4))
    for start, end, rate, _ in events:
        generator[end, start] += rate
        generator[start, start] -= rate
    generator[3, :] = 1.0
    p = np.linalg.solve(generator, [0.0, 0.0, 0.0, 1.0])
    current = sum(p[start] * rate * charge for start, _, rate, charge in events)
    return p, current


def covariance(p):
    return p[3] - (p[1] + p[3]) * (p[2] + p[3])


def factorised_current(a, h, b, r=0.0):
    """Root of the continuity equations with the pair average factorised."""
    def residue(j):
        n1, n2 = 1 - j / a, j / b
        return h * n1 * (1 - n2) - r * n2 * (1 - n1) - j
    return brentq(residue, 0.0, min(a, b), xtol=1e-15, rtol=1e-14)


def exact_formula(a, h, b):
    return 1 / (1 / h + 1 / a + 1 / b - 1 / (a + b))


def factorised_formula(a, h, b):
    s = 1 / a + 1 / b + 1 / h
    return 2 / (s + np.sqrt(s * s - 4 / (a * b)))


def relative_error(a, h, b):
    return factorised_current(a, h, b) / solve_master(a, h, b)[1] - 1


# Unit rates in exact rational arithmetic, from the allowed moves
moves = [(0, 1), (2, 3), (1, 2), (2, 0), (3, 1)]
unit_generator = sp.zeros(4, 4)
for start, end in moves:
    unit_generator[end, start] += 1
    unit_generator[start, start] -= 1
null = unit_generator.nullspace()
assert len(null) == 1
p_rational = null[0] / sum(null[0])
assert p_rational[1] == sp.Rational(2, 5)

# General formulas against the numerical master equation
rng = np.random.default_rng(7)
for _ in range(100):
    a, h, b, r = np.exp(rng.uniform(-2, 2, 4))
    p, j = solve_master(a, h, b)
    assert abs(j / exact_formula(a, h, b) - 1) < 1e-10
    assert abs(j - h * p[1]) < 1e-10 and abs(j - a * (p[0] + p[2])) < 1e-10
    assert abs(factorised_current(a, h, b) / factorised_formula(a, h, b) - 1) < 1e-9
    # mean cycle time: one hop, then refill and emptying in parallel
    longer, _ = quad(lambda t: 1 - (1 - np.exp(-a * t)) * (1 - np.exp(-b * t)),
                     0, np.inf, epsabs=1e-10, epsrel=1e-10, limit=200)
    assert abs((1 / h + longer) * j - 1) < 1e-6
    # sign of the error and covariance, with and without a reverse hop
    for back in (0.0, r):
        p, j = solve_master(a, h, b, r=back)
        c = covariance(p)
        assert abs(c - p[2] ** 2 * (1 - (a + b + back) / h)) < 1e-10
        drive = (h - back) * c
        if abs(drive) > 1e-7:
            assert np.sign(factorised_current(a, h, b, back) - j) == np.sign(drive)
    # no correlation, hence exact factorisation, at h = a + b
    p, j = solve_master(a, a + b, b)
    assert abs(covariance(p)) < 1e-12
    assert abs(factorised_current(a, a + b, b) / j - 1) < 1e-9
    # equal forward and reverse hops: current exact, occupations correlated
    p, j = solve_master(a, h, b, r=h)
    assert abs(factorised_current(a, h, b, h) / j - 1) < 1e-9
    assert covariance(p) < -1e-6
    # deepest underestimate at fixed a and b, located by a scan over h
    scan = np.exp(np.linspace(-4, 3, 141)) * a * b / (a + b)
    deepest = min(factorised_formula(a, x, b) / exact_formula(a, x, b) - 1
                  for x in scan)
    assert abs(deepest + a * b / (4 * (a + b) ** 2)) < 2e-4

# The factorised equations integrated in time reach the same root
for start in ([0.0, 0.0], [1.0, 1.0], [0.0, 1.0]):
    run = solve_ivp(lambda t, n: [1 - n[0] - n[0] * (1 - n[1]),
                                  n[0] * (1 - n[1]) - n[1]],
                    (0, 60), start, rtol=1e-10, atol=1e-12)
    assert abs(run.y[1, -1] - factorised_formula(1, 1, 1)) < 1e-7

# Bounds of the relative error over a wide range of rate ratios
errors = [relative_error(1.0, h, b) for b in np.logspace(-2, 2, 21)
          for h in np.logspace(-2, 4, 31)]
assert min(errors) > -1 / 16 - 1e-9 and max(errors) < 0.5
worst_low = relative_error(1.0, 4 / 9, 1.0)
fast_hop = relative_error(1.0, 1e8, 1.0)
assert abs(worst_low + 1 / 16) < 1e-9 and abs(fast_hop - 0.5) < 2e-3

# Stochastic simulation of the unit-rate rules
n1, n2, clock, extracted = 0, 0, 0.0, 0
n_events = 180000
waits = rng.exponential(size=n_events)
picks = rng.random(n_events)
for wait, pick in zip(waits, picks):
    allowed = []
    if n1 == 0:
        allowed.append("in")
    if n1 == 1 and n2 == 0:
        allowed.append("hop")
    if n2 == 1:
        allowed.append("out")
    clock += wait / len(allowed)
    event = allowed[int(pick * len(allowed))]
    if event == "in":
        n1 = 1
    elif event == "hop":
        n1, n2 = 0, 1
    else:
        n2 = 0
        extracted += 1
j_simulated = extracted / clock
# statistical error is near 0.001, the gap to the factorised value is 0.018
assert abs(j_simulated - 0.4) < 0.005

# Control without exclusion: any number of electrons, hopping independently
cap = 15
free = np.zeros((cap * cap, cap * cap))
for m1 in range(cap):
    for m2 in range(cap):
        for k1, k2, rate in ((m1 + 1, m2, 1.0), (m1 - 1, m2 + 1, m1),
                             (m1, m2 - 1, m2)):
            if 0 <= k1 < cap and 0 <= k2 < cap:
                free[k1 * cap + k2, m1 * cap + m2] += rate
                free[m1 * cap + m2, m1 * cap + m2] -= rate
free[-1, :] = 1.0
rhs = np.zeros(cap * cap)
rhs[-1] = 1.0
p_free = np.linalg.solve(free, rhs).reshape(cap, cap)
number = np.arange(cap)
c_free = (number @ p_free @ number
          - (number @ p_free.sum(1)) * (number @ p_free.sum(0)))
assert abs(c_free) < 1e-6   # limited by the cap on the electron number

# Worked example: HfO2 film between metal plates, rough material values
q = const.e
kT = const.k * 300 / q                 # eV
kT_hot = const.k * 400 / q             # eV
thickness, gap = 6.0, 2.0              # nm
field = 0.2                            # V/nm, equal to 2 MV/cm
depth, mass, relax = 2.0, 0.15, 1.2    # eV, electron masses, eV
eps_static, eps_fast = 20.0, 4.0
breakdown = 0.4                        # V/nm
attempt = 1e13                         # 1/s
unit_rate = 1e6                        # 1/s
paths = 1e10                           # 1/cm2
step = field * gap                     # eV gained per transfer


def decay(barrier):
    """Decay constant of the wave function in 1/nm for a barrier in eV."""
    return np.sqrt(2 * mass * const.m_e * barrier * q) / const.hbar * 1e-9


def lattice_factor(gain, thermal=kT):
    return np.exp(-(relax - gain) ** 2 / (4 * relax * thermal))


def transfer_rate(distance):
    gain = field * distance
    return (attempt * np.exp(-2 * decay(depth - gain / 2) * distance)
            * lattice_factor(gain))


p_unit, j_unit = solve_master(1, 1, 1)
j_fact = factorised_current(1, 1, 1)
c_unit = covariance(p_unit)
mean1, mean2 = p_unit[1] + p_unit[3], p_unit[2] + p_unit[3]
fact_error = j_fact / j_unit - 1
to_pA = q * unit_rate * 1e12
to_density = q * unit_rate * paths

# Neglected effects, each put back into the master equation where possible
reverse_change = []
for thermal in (kT, kT_hot):
    w = np.exp(-step / thermal)
    reverse_change.append(solve_master(1, 1, 1, r=w, back_in=w, back_out=w)[1]
                          / j_unit - 1)
skip_ratio = transfer_rate(2 * gap) / transfer_rate(gap)
skip_change = solve_master(1, 1, 1, skip=skip_ratio)[1] / j_unit - 1

z1, z2 = gap, 2 * gap
images = sum(1 / abs(z2 - z1 - 2 * m * thickness)
             - 1 / abs(z2 + z1 - 2 * m * thickness) for m in range(-2000, 2001))
coulomb = q / (4 * np.pi * const.epsilon_0 * 1e-9)      # eV nm
repulsion = coulomb / eps_static * images               # eV
slow = lattice_factor(step - repulsion) / lattice_factor(step)
fast = lattice_factor(step + repulsion) / lattice_factor(step)
coulomb_both = solve_master(1, 1, 1, a_full=slow, b_full=fast)[1] / j_unit - 1
coulomb_in = solve_master(1, 1, 1, a_full=slow)[1] / j_unit - 1

mean_barrier = depth - field * thickness / 2
high_barrier = depth + field * thickness / 2
prefactor = q / (2 * np.pi * const.h * (thickness * 1e-9) ** 2) * q * 1e-4
direct = prefactor * sum(sign * e * np.exp(-2 * decay(e) * thickness)
                         for sign, e in ((1, mean_barrier), (-1, high_barrier)))
lowering = 2 * np.sqrt(coulomb * field / eps_fast)
emission = attempt * np.exp(-(depth - lowering) / kT_hot)
sheet_field = q * paths * 1e4 / (eps_static * const.epsilon_0) * 1e-8  # MV/cm

shift = 0.1
a_s = transfer_rate(gap + shift) / transfer_rate(gap)
h_s = transfer_rate(gap - shift) / transfer_rate(gap)
j_shift = solve_master(a_s, h_s, 1)[1]
error_shift = relative_error(a_s, h_s, 1)
assert max(abs(x) for x in reverse_change) < 1e-3
assert abs(skip_change) < abs(fact_error)
assert abs(error_shift) < abs(fact_error)
assert emission < 1e-3 * unit_rate

print("UNIT RATES a = h = b = 1")
print("P(00), P(10), P(01), P(11), exact:", *p_rational)
print(f"exact current: {j_unit:.6f} (unit rate)")
print(f"simulated current: {j_simulated:.4f} (unit rate), {extracted} electrons")
print(f"factorised current: {j_fact:.6f} (unit rate)")
print(f"relative error of factorised current: {100*fact_error:.2f} %")
print(f"exact mean occupations: {mean1:.4f}, {mean2:.4f}")
print(f"factorised mean occupations: {1-j_fact:.4f}, {j_fact:.4f}")
print(f"covariance C: {c_unit:.4f}")
print(f"hop-ready probability: {p_unit[1]:.4f}; "
      f"product of exact means: {mean1*(1-mean2):.4f}")
print(f"covariance without exclusion: {abs(c_free):.1e}")
print("OTHER HOP RATES, a = b = 1: h, exact J, factorised J, error")
for h in (0.1, 4 / 9, 1.0, 2.0, 10.0, 100.0):
    print(f"  {h:8.4f} {solve_master(1, h, 1)[1]:.5f} "
          f"{factorised_current(1, h, 1):.5f} {100*relative_error(1, h, 1):+.2f} %")
print(f"error at h = 1e8: {100*fast_hop:+.2f} %")
print(f"range of error in rate scan: {100*min(errors):.2f} to {100*max(errors):.2f} %")
p_sym, j_sym = solve_master(1, 1, 1, r=1)
print(f"reverse hop r = h = 1: exact J {j_sym:.5f}, factorised "
      f"{factorised_current(1, 1, 1, 1):.5f}, C {covariance(p_sym):.5f}")
print("HfO2 EXAMPLE (rough material values)")
print(f"film {thickness} nm, gaps {gap} nm, field {field*10:.1f} MV/cm, "
      f"bias {field*thickness:.2f} V")
print(f"trap depth {depth} eV, mass {mass} m_e, relaxation energy {relax} eV")
print(f"static and fast permittivity: {eps_static}, {eps_fast}")
print(f"attempt rate {attempt:.0e} 1/s, estimated transfer rate "
      f"{transfer_rate(gap):.2e} 1/s")
print(f"chosen unit rate {unit_rate:.0e} 1/s, path density {paths:.0e} 1/cm2")
print(f"current per path: exact {j_unit*to_pA:.5f} pA, "
      f"factorised {j_fact*to_pA:.5f} pA")
print(f"current density: exact {j_unit*to_density:.3e} A/cm2, "
      f"factorised {j_fact*to_density:.3e} A/cm2")
print("NEGLECTED EFFECTS")
print(f"energy step per transfer {step:.2f} eV; kT {kT:.5f} eV at 300 K")
print(f"reverse transfers change J by {100*reverse_change[0]:.1e} % (300 K), "
      f"{100*reverse_change[1]:.1e} % (400 K)")
print(f"classical lattice factor (exponential only) at 400 K over 300 K: "
      f"{lattice_factor(step, kT_hot)/lattice_factor(step):.2f}")
print(f"trap-skipping rate {skip_ratio:.2e} (unit rate), J {100*skip_change:+.2f} %")
print(f"Coulomb repulsion {1000*repulsion:.1f} meV; rate factors "
      f"{slow:.3f} (injection), {fast:.3f} (extraction)")
print(f"Coulomb change of J: {100*coulomb_both:+.2f} % (both), "
      f"{100*coulomb_in:+.2f} % (injection only)")
print(f"direct tunnelling (mean barrier, no interface matching): {direct:.1e} A/cm2, "
      f"{100*direct/(j_unit*to_density):.1f} % of trap current")
print(f"thermal emission at 400 K: {emission:.1e} 1/s, "
      f"barrier lowering {lowering:.2f} eV")
print(f"field of one electron per path: {sheet_field:.1e} MV/cm")
print(f"field over rough breakdown field ({breakdown*10:.0f} MV/cm): "
      f"{field/breakdown:.2f}")
print(f"trap 1 shifted by {shift} nm: a {a_s:.3f}, h {h_s:.3f}, a+b {a_s+1:.3f}")
print(f"  exact J {j_shift:.4f} ({100*(j_shift/j_unit-1):+.1f} %), "
      f"factorisation error {100*error_shift:+.2f} %")
print("no test failed")
```

Running it gives:

```
UNIT RATES a = h = b = 1
P(00), P(10), P(01), P(11), exact: 1/5 2/5 1/5 1/5
exact current: 0.400000 (unit rate)
simulated current: 0.4004 (unit rate), 60000 electrons
factorised current: 0.381966 (unit rate)
relative error of factorised current: -4.51 %
exact mean occupations: 0.6000, 0.4000
factorised mean occupations: 0.6180, 0.3820
covariance C: -0.0400
hop-ready probability: 0.4000; product of exact means: 0.3600
covariance without exclusion: 2.5e-12
OTHER HOP RATES, a = b = 1: h, exact J, factorised J, error
    0.1000 0.08696 0.08392 -3.49 %
    0.4444 0.26667 0.25000 -6.25 %
    1.0000 0.40000 0.38197 -4.51 %
    2.0000 0.50000 0.50000 +0.00 %
   10.0000 0.62500 0.72984 +16.78 %
  100.0000 0.66225 0.90488 +36.64 %
error at h = 1e8: +49.99 %
range of error in rate scan: -6.22 to 48.52 %
reverse hop r = h = 1: exact J 0.33333, factorised 0.33333, C -0.05556
HfO2 EXAMPLE (rough material values)
film 6.0 nm, gaps 2.0 nm, field 2.0 MV/cm, bias 1.20 V
trap depth 2.0 eV, mass 0.15 m_e, relaxation energy 1.2 eV
static and fast permittivity: 20.0, 4.0
attempt rate 1e+13 1/s, estimated transfer rate 1.37e+06 1/s
chosen unit rate 1e+06 1/s, path density 1e+10 1/cm2
current per path: exact 0.06409 pA, factorised 0.06120 pA
current density: exact 6.409e-04 A/cm2, factorised 6.120e-04 A/cm2
NEGLECTED EFFECTS
energy step per transfer 0.40 eV; kT 0.02585 eV at 300 K
reverse transfers change J by -2.3e-05 % (300 K), -1.1e-03 % (400 K)
classical lattice factor (exponential only) at 400 K over 300 K: 3.63
trap-skipping rate 3.84e-03 (unit rate), J +0.77 %
Coulomb repulsion 19.8 meV; rate factors 0.773 (injection), 1.286 (extraction)
Coulomb change of J: +1.33 % (both), -2.50 % (injection only)
direct tunnelling (mean barrier, no interface matching): 1.4e-05 A/cm2, 2.2 % of trap current
thermal emission at 400 K: 3.7e-06 1/s, barrier lowering 0.54 eV
field of one electron per path: 9.0e-04 MV/cm
field over rough breakdown field (4 MV/cm): 0.50
trap 1 shifted by 0.1 nm: a 0.781, h 1.275, a+b 1.781
  exact J 0.3996 (-0.1 %), factorisation error -2.43 %
no test failed
```
